# One bright stretch, two dark overtones: reading the projected resolvent

Take a model of a methane molecule in a process gas. The bright C–H stretch state $|0\rangle$ has a transition dipole $\mu$ from the ground state; two dark overtone states $|a\rangle$ and $|b\rangle$ have none. An eigenstate $|n\rangle$ of the mixed system then has the squared transition dipole $|\mu|^2 p_n$, with $p_n=|\langle 0|n\rangle|^2$. The weights $p_n$ thus tell how the bright state's strength is shared out.

Energies are written as wavenumbers, that is, divided by $hc$. At each **Predict** prompt, stop and answer before reading on.

## 1. The general statement

Let $H$ be Hermitian on a finite space, $|0\rangle$ normalised, $P=|0\rangle\langle 0|$ and $Q=1-P$. Write $H_{00}=\langle 0|H|0\rangle$ and $G(E)=(E-H)^{-1}$.

To find $G_{00}=\langle 0|G|0\rangle$, solve $(E-H)|\psi\rangle=|0\rangle$ with $|\psi\rangle=G_{00}|0\rangle+|q\rangle$, where $|q\rangle$ lies in the $Q$ space. The two projections of this equation are

$$(E-QHQ)|q\rangle=G_{00}\,QH|0\rangle,\qquad (E-H_{00})G_{00}-\langle 0|HQ|q\rangle=1 .$$

Eliminating $|q\rangle$ gives

$$G_{00}(E)=\frac{1}{D(E)},\qquad D(E)=E-H_{00}-\Sigma(E),$$

$$\Sigma(E)=\langle 0|HQ\,(E-QHQ)^{-1}QH|0\rangle=\sum_k\frac{g_k^2}{E-d_k}.$$

The inverse in $\Sigma$ is taken within the $Q$ space. The $d_k$ are the distinct eigenvalues of $QHQ$ in that space whose total squared coupling $g_k^2$ to $|0\rangle$ is nonzero. Assume there are $K\ge 1$ of them.

**Predict:** how many zeros does $D$ have, and where?

The slope is $D'(E)=1+\sum_k g_k^2/(E-d_k)^2>0$. In each interval bounded by neighbouring $d_k$, and in the two outer intervals, $D$ rises from $-\infty$ to $+\infty$. Each interval therefore holds one zero. The $K+1$ poles of $G_{00}$ interlace the $K$ coupled dark eigenvalues:

$$E_1<d_1<E_2<\dots<d_K<E_{K+1}.$$

The spectral form $G_{00}=\sum_n p_n/(E-E_n)$ has residue $p_n$ at $E_n$, and $1/D$ has residue $1/D'(E_n)$. Hence

$$p_n=\frac{1}{1-\Sigma'(E_n)} .$$

For a degenerate level, $p_n$ is summed over its eigenstates. Completeness, together with $P+Q=1$ between the two factors of $H^2$, gives

$$\sum_n p_n=1,\qquad \sum_n p_nE_n=H_{00},\qquad \sum_n p_n(E_n-H_{00})^2=\langle 0|HQH|0\rangle .$$

## 2. Model A: the bright state couples to one overtone

Let all three basis states have the energy $E_0$, and set $x=E-E_0$. The bright state couples to $|a\rangle$ with strength $v>0$, and $|a\rangle$ couples to $|b\rangle$ with strength $w>0$. In the order $|0\rangle,|a\rangle,|b\rangle$,

$$H-E_0=\begin{pmatrix}0&v&0\\ v&0&w\\ 0&w&0\end{pmatrix}.$$

The dark block has eigenstates $|\pm\rangle=(|a\rangle\pm|b\rangle)/\sqrt2$ at $x=\pm w$. Each couples to $|0\rangle$ with squared strength $v^2/2$, so

$$\Sigma=\frac{v^2}{2}\left(\frac1{x-w}+\frac1{x+w}\right)=\frac{v^2x}{x^2-w^2}.$$

**Predict:** interlacing demands three poles. Where are they?

With $\Omega=\sqrt{v^2+w^2}$,

$$G_{00}=\frac{x^2-w^2}{x\,(x^2-\Omega^2)} .$$

The poles are $x=-\Omega,\,0,\,\Omega$, and indeed $-\Omega<-w<0<w<\Omega$.

**Predict:** which formula gives the weights without an eigenvector?

Differentiate the self-energy:

$$\Sigma'=-\frac{v^2(x^2+w^2)}{(x^2-w^2)^2}.$$

At $x=0$ this is $-v^2/w^2$; at $x=\pm\Omega$ it is $-(\Omega^2+w^2)/v^2$. Therefore

$$p_0=\frac{w^2}{\Omega^2},\qquad p_{\pm\Omega}=\frac{v^2}{2\Omega^2}.$$

They sum to 1. The mean of $x$ is zero, and its variance is $2\,(v^2/2\Omega^2)\,\Omega^2=v^2$, which equals $\langle 0|HQH|0\rangle$.

## 3. Model B: same dark block, new coupling direction

Now let $|0\rangle$ couple to both overtones with strength $v/\sqrt2$. The dark block and the total squared coupling $v^2$ are unchanged.

**Predict:** how many poles does $G_{00}$ have now?

The coupling to $|+\rangle$ is $v$, while the two contributions to $|-\rangle$ cancel. One coupled dark eigenvalue remains, at $x=w$, so there are two poles:

$$\Sigma=\frac{v^2}{x-w},\qquad x(x-w)=v^2,\qquad x_\pm=\frac{w\pm R}{2},\qquad R=\sqrt{w^2+4v^2}.$$

Since $R>w$, they obey $x_-<w<x_+$. The state $|-\rangle$ is still an eigenstate of $H$, at $x=-w$, with weight zero.

For the weights, use $v^2=x(x-w)$ at a pole:

$$1-\Sigma'=1+\frac{v^2}{(x-w)^2}=\frac{2x-w}{x-w}.$$

Because $2x_\pm-w=\pm R$,

$$p_\pm=\frac12\left(1\mp\frac wR\right).$$

## 4. Put in numbers

Choose the assumed parameters $E_0=$ 3000 cm⁻¹, $v=$ 30 cm⁻¹ and $w=$ 40 cm⁻¹. The results belong to this model.

| Quantity | Model A | Model B |
|---|---|---|
| Coupled dark eigenvalues (cm⁻¹) | 2960.0; 3040.0 | 3040.0 |
| Poles (cm⁻¹) | 2950.0; 3000.0; 3050.0 | 2983.9; 3056.1 |
| Weights, same order | 0.180; 0.640; 0.180 | 0.777; 0.223 |
| Sum of weights | 1.000 | 1.000 |
| Mean energy (cm⁻¹) | 3000.0 | 3000.0 |
| Variance (cm⁻²) | 900.0 | 900.0 |

**Predict:** in model B, what goes wrong if the uncoupled eigenvalue at 2960.0 cm⁻¹ is included in the interlacing?

It would call for a pole below that energy. The lower pole lies above it, at 2983.9 cm⁻¹, so the restriction to coupled eigenvalues is needed.

## 5. What the first two moments leave open

Both models have the same weight sum, mean and variance, yet different poles.

**Predict:** which moment separates them?

Try the third central moment, $\langle 0|(H-E_0)^3|0\rangle$. It follows paths that leave $|0\rangle$, take one step in the dark space and return. In model A the return must start from $|a\rangle$, and the diagonal element of $H-E_0$ there is zero. In model B the path runs through $|+\rangle$, whose shifted energy is $w$. Thus

$$M_3^{A}=0,\qquad M_3^{B}=v^2w .$$

For the assumed parameters, $M_3^B=$ 36000 cm⁻³. The mean fixes $H_{00}$ and the variance fixes the total squared coupling; the third moment brings in the energy of the dark state reached by that coupling.